# Spin-up of a Rotating Melt: Ekman Pumping against Viscous Diffusion: verification in Python

```python
"""
Spin-up of a shallow isothermal melt after a small rise of crucible rotation.
Result under test: the interior lag decays with time constant
    tau = H / sqrt(nu * Omega),
while diffusion across the depth alone has the much longer scale H^2 / nu.
H: melt depth, nu: kinematic viscosity, Omega: final crucible rotation rate.
Bottom: no slip. Surface: flat and stress free. Frame rotates at Omega.
Velocity: radial r*U(z,t), azimuthal r*V(z,t), vertical W with W_z = -2 U.
The radial pressure gradient is r*P(t); zero net radial flux determines P.
The numerical side solves these equations without assuming an Ekman layer.
"""
import numpy as np
from scipy.constants import g
from scipy.optimize import brentq
from scipy.special import jn_zeros

H = 0.05
nu = 3.0e-7
Omega = 3.0
R = 0.10            # crucible radius, used to size neglected effects
beta = 1.0e-4       # rough thermal expansion coefficient, 1/K
delta_T = 10.0      # rough temperature difference, K


def chebyshev(n):
    """Nodes on [0, 1] from top to bottom, and the derivative matrix."""
    k = np.arange(n + 1)
    x = np.cos(np.pi * k / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** k
    dx = x[:, None] - x[None, :]
    D = np.outer(c, 1 / c) / (dx + np.eye(n + 1))
    D -= np.diag(D.sum(axis=1))
    return (x + 1) / 2, 2 * D


def integration_matrix(D):
    """Integral from the bottom node up to each node."""
    A = D.copy()
    A[-1] = 0.0
    A[-1, -1] = 1.0
    J = np.linalg.inv(A)
    J[:, -1] = 0.0
    return J


def linear_system(depth, visc, rate, n):
    """Operator L and mass diagonal m for the unknowns (U, V, P)."""
    z, D = chebyshev(n)
    J = integration_matrix(D)
    p = n + 1
    L = np.zeros((2 * p + 1, 2 * p + 1))
    m = np.ones(2 * p + 1)
    diffusion = visc / depth**2 * (D @ D)
    L[:p, :p] = diffusion
    L[:p, p:2 * p] = 2 * rate * np.eye(p)
    L[:p, -1] = -1.0
    L[p:2 * p, p:2 * p] = diffusion
    L[p:2 * p, :p] = -2 * rate * np.eye(p)
    for start in (0, p):
        top, bottom = start, start + n
        L[top] = 0.0
        L[top, start:start + p] = D[0]      # no stress at the surface
        L[bottom] = 0.0
        L[bottom, bottom] = 1.0             # no slip at the bottom
        m[top] = m[bottom] = 0.0
    L[-1] = 0.0
    L[-1, :p] = J[0]                        # no net radial flux
    m[-1] = 0.0
    return L, m, D, J


def eigen_decay_time(depth, visc, rate, n=96):
    """Time constant of the non-oscillating mode of the full linear problem."""
    L, m, _, _ = linear_system(depth, visc, rate, n)
    mu = np.linalg.eigvals(np.linalg.solve(L, np.diag(m)))
    slow = mu[np.argmax(np.abs(mu))]
    assert abs(slow.imag) < 1e-6 * abs(slow.real)
    return -slow.real


def characteristic_decay_time(depth, visc, rate):
    """Time constant from the closed characteristic equation."""
    def condition(s):
        q = np.sqrt((2j * rate - s) / visc)
        return ((depth - np.tanh(q * depth) / q) / (s - 2j * rate)).real
    guess = np.sqrt(visc * rate) / depth
    return 1 / brentq(condition, 0.5 * guess, 1.5 * guess, xtol=1e-14)


def crossing_time(times, lag, fraction):
    """First time at which the relative lag falls below the fraction."""
    i = int(np.argmax(lag < fraction))
    assert i > 0
    part = (lag[i - 1] - fraction) / (lag[i - 1] - lag[i])
    return times[i - 1] + part * (times[i] - times[i - 1])


def nonlinear_spin_up(x0, t_end=160.0, dt=0.02, n=96):
    """Full similarity equations; initial rotation is x0*Omega.
    Linear terms by backward Euler, nonlinear terms explicitly."""
    L, m, D, J = linear_system(H, nu, Omega, n)
    p, mid = n + 1, n // 2
    advance = np.linalg.inv(np.diag(m) / dt - L)
    state = np.zeros(2 * p + 1)
    state[p:2 * p] = -(1 - x0) * Omega
    steps = int(round(t_end / dt))
    lag = np.ones(steps + 1)
    log_radius = 0.0
    force = np.zeros(2 * p + 1)
    for i in range(steps):
        U, V = state[:p], state[p:2 * p]
        W = -2 * (J @ U)
        force[:p] = V**2 - U**2 - W * (D @ U)
        force[p:2 * p] = -2 * U * V - W * (D @ V)
        state = advance @ (m * (state / dt + force))
        log_radius += dt * state[mid]
        lag[i + 1] = -state[p + mid] / ((1 - x0) * Omega)
    final_x = 1 + state[p + mid] / Omega
    return dt * np.arange(steps + 1), lag, log_radius, final_x


# Derived scales
delta = np.sqrt(nu / Omega)
ekman = nu / (Omega * H**2)
tau = H / np.sqrt(nu * Omega)
tau_corrected = tau - 3 / (4 * Omega)
t_diff = H**2 / nu

# Steady Ekman layer under a unit interior lag: numerical boundary problem
n = 64
height = 20 * delta
_, D = chebyshev(n)
J = integration_matrix(D)
p = n + 1
A = np.zeros((2 * p, 2 * p))
A[:p, :p] = A[p:, p:] = nu / height**2 * (D @ D)
A[:p, p:] = 2 * Omega * np.eye(p)
A[p:, :p] = -2 * Omega * np.eye(p)
b = np.zeros(2 * p)
b[:p] = -2 * Omega
for start in (0, p):
    A[start] = 0.0
    A[start, start:start + p] = D[0]
    A[start + n] = 0.0
    A[start + n, start + n] = 1.0
    b[start] = b[start + n] = 0.0
flux = height * (J[0] @ np.linalg.solve(A, b)[:p])
assert abs(flux / (delta / 2) - 1) < 1e-5

# Decay time of the full linear problem, also for changed parameters
cases = [(H, nu, Omega), (H / 2, nu, Omega),
         (H, 4 * nu, Omega), (H, nu, Omega / 2)]
for depth, visc, rate in cases:
    t_eig = eigen_decay_time(depth, visc, rate)
    t_char = characteristic_decay_time(depth, visc, rate)
    simple = depth / np.sqrt(visc * rate)
    small = np.sqrt(visc / rate) / depth
    assert abs(t_eig / t_char - 1) < 1e-5
    assert abs(t_eig - (simple - 3 / (4 * rate))) < small / rate
    assert abs(t_eig / simple - 1) < 2 * small
tau_eig = eigen_decay_time(H, nu, Omega)

# Nonlinear time integration: tiny, small and large steps of rotation.
# Tolerances allow for layer formation and the nonlinear layer flux.
times, lag, _, _ = nonlinear_spin_up(0.999)
t_e = crossing_time(times, lag, np.exp(-1))
t_10 = crossing_time(times, lag, 0.1)
assert abs(t_e / tau - 1) < 0.03
assert abs(t_10 / (tau * np.log(10)) - 1) < 0.03
finite = {}
for x0, tolerance in ((0.95, 0.03), (0.70, 0.08)):
    times, lag, log_radius, final_x = nonlinear_spin_up(x0)
    measured = crossing_time(times, lag, np.exp(-1))
    x1 = 1 - (1 - x0) / np.e
    predicted = tau * (1 + np.log(x1 / x0))
    assert abs(measured / predicted - 1) < tolerance
    momentum_ratio = final_x / x0 * np.exp(2 * log_radius)
    assert abs(momentum_ratio - 1) < 0.05 * (1 - x0)
    finite[x0] = (measured, predicted, log_radius, momentum_ratio)

# Diffusion alone: finite differences against the leading-mode formula
cells = 200
h = H / cells
K = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
     + np.diag(np.ones(cells - 1), -1))
K[-1, -2] = 2.0                             # mirror point at the surface
dt = 4.0
advance = np.linalg.inv(np.eye(cells) - dt * nu / h**2 * K)
profile = np.ones(cells)
surface = [1.0]
for _ in range(2500):
    profile = advance @ profile
    surface.append(profile[-1])
surface = np.array(surface)
diff_times = dt * np.arange(surface.size)
d_e = crossing_time(diff_times, surface, np.exp(-1))
d_10 = crossing_time(diff_times, surface, 0.1)
for fraction, measured in ((np.exp(-1), d_e), (0.1, d_10)):
    formula = 4 * t_diff / np.pi**2 * np.log(4 / (np.pi * fraction))
    assert abs(measured / formula - 1) < 3e-3
lag_at_scale = np.interp(t_diff, diff_times, surface)
assert abs(lag_at_scale / (4 / np.pi * np.exp(-np.pi**2 / 4)) - 1) < 5e-3
assert t_diff > 7200 and d_10 > 7200

# Side wall: radial eigenvalue by finite differences against a Bessel zero
m_r = 300
h_r = 1 / m_r
r = h_r * np.arange(1, m_r)
radial = (np.diag(2 / h_r**2 + 1 / r**2)
          - np.diag(1 / h_r**2 + 1 / (2 * h_r * r[:-1]), 1)
          - np.diag(1 / h_r**2 - 1 / (2 * h_r * r[1:]), -1))
k2_numeric = np.min(np.linalg.eigvals(radial).real)
k2 = jn_zeros(1, 1)[0] ** 2
assert abs(k2_numeric / k2 - 1) < 1e-3
depth_mode = 4 * t_diff / np.pi**2
wall_time = 1 / (1 / depth_mode + nu * k2 / R**2)

# Other neglected effects
dish = Omega**2 * R**2 / (2 * g)
rim_lag = 0.05 * Omega * R
layer_re = rim_lag * delta / nu
side_layer = H * ekman**0.25
thermal_wind = g * beta * delta_T * H / (2 * Omega * R)
free_fall = np.sqrt(g * beta * delta_T * H)

print(f"melt depth H = {H*100:.1f} cm")
print(f"viscosity nu = {nu:.1e} m^2/s")
print(f"rotation Omega = {Omega:.1f} rad/s = {Omega*30/np.pi:.1f} rpm")
print(f"Ekman number = {ekman:.2e} (no unit)")
print(f"Ekman layer scale delta = {delta*1e3:.3f} mm")
print(f"numerical flux/(lag*delta) = {flux/delta:.5f} (no unit)")
print(f"sqrt(nu*Omega) = {np.sqrt(nu*Omega)*1e3:.4f} mm/s")
print(f"spin-up time H/sqrt(nu*Omega) = {tau:.2f} s")
print(f"with correction -3/(4 Omega) = {tau_corrected:.3f} s")
print(f"decay time from eigenvalue = {tau_eig:.3f} s")
print(f"tiny step, 1/e time, integrated = {t_e:.2f} s")
print(f"tiny step, 10% time, integrated = {t_10:.1f} s")
print(f"tau*ln(10) = {tau*np.log(10):.1f} s")
print(f"diffusion scale H^2/nu = {t_diff:.0f} s = {t_diff/3600:.2f} h")
print(f"surface lag left at H^2/nu = {100*lag_at_scale:.1f} %")
print(f"slowest depth-mode time = {depth_mode:.0f} s")
print(f"diffusion, surface 1/e time = {d_e:.0f} s = {d_e/3600:.2f} h")
print(f"diffusion, surface 10% time = {d_10:.0f} s = {d_10/3600:.2f} h")
print(f"ratio of scales = {t_diff/tau:.1f} (no unit)")
print(f"ratio of 1/e times = {d_e/t_e:.1f} (no unit)")
print(f"ratio of 10% times = {d_10/t_10:.1f} (no unit)")
for x0, (measured, predicted, shift, momentum) in finite.items():
    print(f"start at {100*x0:.0f} % of Omega:")
    print(f"  1/e time, integrated = {measured:.2f} s")
    print(f"  1/e time, finite-step law = {predicted:.2f} s")
    print(f"  ring radius change in 160 s = {100*np.expm1(shift):.2f} %")
    print(f"  angular momentum ratio = {momentum:.5f} (no unit)")
print(f"crucible radius = {R*100:.1f} cm")
print(f"surface dish, rim minus centre = {dish*1e3:.2f} mm")
print(f"dish / depth = {100*dish/H:.1f} %")
print(f"diffusive mode time with side wall = {wall_time:.0f} s")
print(f"that time / spin-up time = {wall_time/tau:.1f} (no unit)")
print(f"side-layer width H*E^(1/4) = {side_layer*1e3:.2f} mm")
print(f"rim speed lag for 5% step = {rim_lag*1e3:.1f} mm/s")
print(f"Ekman-layer Reynolds number = {layer_re:.1f} (no unit)")
print(f"rough expansion coefficient = {beta:.1e} 1/K")
print(f"rough temperature difference = {delta_T:.0f} K")
print(f"thermal-wind speed = {thermal_wind*1e3:.2f} mm/s")
print(f"buoyant free-fall speed = {free_fall*1e3:.1f} mm/s")
print(f"buoyant turnover time = {H/free_fall:.2f} s")
print("all tests passed")
```

It prints:

```
melt depth H = 5.0 cm
viscosity nu = 3.0e-07 m^2/s
rotation Omega = 3.0 rad/s = 28.6 rpm
Ekman number = 4.00e-05 (no unit)
Ekman layer scale delta = 0.316 mm
numerical flux/(lag*delta) = 0.50000 (no unit)
sqrt(nu*Omega) = 0.9487 mm/s
spin-up time H/sqrt(nu*Omega) = 52.70 s
with correction -3/(4 Omega) = 52.455 s
decay time from eigenvalue = 52.455 s
tiny step, 1/e time, integrated = 52.57 s
tiny step, 10% time, integrated = 120.9 s
tau*ln(10) = 121.4 s
diffusion scale H^2/nu = 8333 s = 2.31 h
surface lag left at H^2/nu = 10.8 %
slowest depth-mode time = 3377 s
diffusion, surface 1/e time = 4196 s = 1.17 h
diffusion, surface 10% time = 8598 s = 2.39 h
ratio of scales = 158.1 (no unit)
ratio of 1/e times = 79.8 (no unit)
ratio of 10% times = 71.1 (no unit)
start at 95 % of Omega:
  1/e time, integrated = 53.92 s
  1/e time, finite-step law = 54.43 s
  ring radius change in 160 s = -2.41 %
  angular momentum ratio = 1.00000 (no unit)
start at 70 % of Omega:
  1/e time, integrated = 62.66 s
  1/e time, finite-step law = 65.34 s
  ring radius change in 160 s = -15.54 %
  angular momentum ratio = 1.00002 (no unit)
crucible radius = 10.0 cm
surface dish, rim minus centre = 4.59 mm
dish / depth = 9.2 %
diffusive mode time with side wall = 1358 s
that time / spin-up time = 25.8 (no unit)
side-layer width H*E^(1/4) = 3.98 mm
rim speed lag for 5% step = 15.0 mm/s
Ekman-layer Reynolds number = 15.8 (no unit)
rough expansion coefficient = 1.0e-04 1/K
rough temperature difference = 10 K
thermal-wind speed = 0.82 mm/s
buoyant free-fall speed = 22.1 mm/s
buoyant turnover time = 2.26 s
all tests passed
```
